# Strain relief by inclined threading edge dislocations in c-plane GaN

## Problem

A wide c-plane GaN film grows on a thick substrate under equibiaxial compression. Threading edge dislocations cross it. Their Burgers vectors have length $b$, lie in the c-plane and point along the three a-axes, which are 60° apart. Up to height $z=0$ the lines run along the c-axis. Above it each line leans by an angle $\alpha$, in the vertical plane perpendicular to its own Burgers vector.

The inclined lines pierce unit area of the c-plane $\rho$ times, at every height. They are shared equally among the three axes, with both signs of Burgers vector equally frequent on each. Every line leans towards its own extra half-plane.

(a) Show that the laterally averaged strain relieved at height $h$ is equibiaxial and equal to $\tfrac12\rho b h\tan\alpha$.

(b) Find the elastic strain and stress that remain at height $z$, and the height at which they vanish.

(c) Evaluate the results for $\rho=5\times10^{9}\ \mathrm{cm^{-2}}$, $b=0.319$ nm, $\alpha=15°$, $h=1000$ nm and an initial strain of $-0.30$ percent.

Tensile strain is positive. Strains are small, and the substrate is taken as rigid until its yielding is estimated.

## Hints

1. An edge dislocation bounds an extra half-plane of atoms. What happens to the half-plane, as height increases, if its edge leans towards it?
2. Draw a straight horizontal line through the crystal at height $0$ and another directly above it at height $z$. Count the half-planes that the first meets and the second misses.
3. Each half-plane met adds a length to the crystal along the line. Two factors depend on direction: the chance of meeting the half-plane and the length it adds.
4. Average over three axes 60° apart, using $\cos^2\theta=\tfrac12(1+\cos2\theta)$.

## Solution

### (a) Counting half-planes

Let $\hat{\mathbf b}$ be the unit vector along the Burgers vector of one line, and $\mathbf u$ the horizontal unit vector in which the line leans, so that $\mathbf u\perp\hat{\mathbf b}$. If the line starts at the horizontal position $\mathbf r_0$, then at height $z$ it is at

$$\mathbf r(z)=\mathbf r_0+s\,\mathbf u,\qquad s=z\tan\alpha .$$

Both the c-axis and $\mathbf u$ are perpendicular to $\hat{\mathbf b}$, so the inclined line is still a pure edge dislocation. In a horizontal cut at height $z$, its extra half-plane appears as a ray that starts at $\mathbf r(z)$ and runs along $+\mathbf u$. As $z$ grows, the start of the ray moves forward and the half-plane loses a strip of width $s$.

Take a scan line of length $L$ along the horizontal unit vector $\mathbf n$, and let $\mathbf m$ be the horizontal unit vector perpendicular to $\mathbf n$. The scan line meets the ray at height 0 but misses it at height $z$ if it crosses the segment from $\mathbf r_0$ to $\mathbf r_0+s\mathbf u$. The starting points $\mathbf r_0$ for which this happens fill a parallelogram with sides $L\mathbf n$ and $s\mathbf u$, whose area is $Ls\,|\mathbf u\cdot\mathbf m|$. If axis $k$ has density $\rho_k$, the mean number of half-planes lost is

$$N_k=\rho_k L s\,|\mathbf u_k\cdot\mathbf m|=\rho_k L s\,|\hat{\mathbf b}_k\cdot\mathbf n| .$$

The second form holds because $\mathbf u_k$ and $\mathbf m$ are obtained from $\hat{\mathbf b}_k$ and $\mathbf n$ by quarter turns, which leave the size of the scalar product unchanged.

An inserted half-plane pushes the crystal on its two sides apart by $b$ along its normal. If $\hat{\mathbf b}_k$ is oriented so that $\hat{\mathbf b}_k\cdot\mathbf n>0$, each crossing adds the vector $b\hat{\mathbf b}_k$ to the scan line. The vector lost per unit length between heights 0 and $z$ is therefore

$$\frac{N_k\,b\,\hat{\mathbf b}_k}{L}=\rho_k b z\tan\alpha\,(\hat{\mathbf b}_k\cdot\mathbf n)\,\hat{\mathbf b}_k .$$

Its component along $\mathbf n$ is a shortening, and its component along $\mathbf m$ is a shear:

$$\varepsilon_{nn}=\sum_k\rho_k b z\tan\alpha\,(\hat{\mathbf b}_k\cdot\mathbf n)^2,\qquad
\varepsilon_{nm}=\sum_k\rho_k b z\tan\alpha\,(\hat{\mathbf b}_k\cdot\mathbf n)(\hat{\mathbf b}_k\cdot\mathbf m).$$

Let the axes make angles $\theta_k=\theta,\ \theta+60°,\ \theta+120°$ with $\mathbf n$. The doubled angles are then 120° apart, so the corresponding three unit vectors sum to zero, and so do their cosines and their sines:

$$\sum_k\cos^2\theta_k=\frac32+\frac12\sum_k\cos2\theta_k=\frac32,\qquad
\sum_k\cos\theta_k\sin\theta_k=\frac12\sum_k\sin2\theta_k=0 .$$

With $\rho_k=\rho/3$,

$$\varepsilon_{nn}=\frac{\rho}{3}\,b z\tan\alpha\cdot\frac32=\frac12\,\rho b z\tan\alpha,\qquad \varepsilon_{nm}=0 .$$

The angle $\theta$ has dropped out, so the shortening is the same in every horizontal direction. At $z=h$ this is the required result,

$$\boxed{\varepsilon_{\rm rel}(h)=\tfrac12\,\rho b h\tan\alpha}$$

The product $\rho h\tan\alpha$ is the total horizontal projection of the lines per unit area. The projection acts as misfit dislocation length spread through the film, and the factor $\tfrac12$ arises because each segment relieves strain along one direction while the relief is shared between two.

**Where the sign enters.** Reversing the Burgers vector puts the half-plane on the other side of the line, so lines of opposite sign must lean in opposite directions. If a line leans away from its half-plane, the half-plane widens with height and the contribution changes sign. When a fraction $p$ of the lines leans the relieving way, independently of axis, the relief is multiplied by $p-(1-p)=2p-1$. It vanishes for random senses, $p=\tfrac12$, however strongly the lines lean.

### (b) Remaining strain and stress

The relief is a change in the natural, stress-free width of the layer at height $z$. The substrate holds all layers of a wide film at the same average width. A layer whose natural width has shrunk by $\varepsilon_{\rm rel}$ is stretched elastically by the same amount, so an initial strain $e_0<0$ becomes

$$e(z)=e_0+\tfrac12\,\rho b z\tan\alpha .$$

The relief rises linearly from zero, so its average through the film is half its value at the top. Setting $e(z_0)=0$ gives

$$z_0=\frac{2|e_0|}{\rho b\tan\alpha}.$$

The free surface requires zero vertical stress: $2C_{13}e+C_{33}e_{zz}=0$, hence $e_{zz}=-2C_{13}e/C_{33}$. The in-plane stress is then

$$\sigma=(C_{11}+C_{12})e+C_{13}e_{zz}=Me,\qquad M=C_{11}+C_{12}-\frac{2C_{13}^2}{C_{33}} .$$

The elastic energy density is $\tfrac12(\sigma e+\sigma e)=Me^2$. In a layer below $z_0$ a small added relief lowers this density, because $e<0$. In a layer above $z_0$, which is already in tension, it raises the density. Lean added at one height relieves every layer above it, so the energy of the whole film changes by the sum over those layers. The formula describes the geometry of lines that lean; it does not say whether they will go on leaning.

### (c) Numbers

Since $1\ \mathrm{cm^2}=10^{14}\ \mathrm{nm^2}$ and $\tan15°=0.2679$, each line moves sideways by 268 nm, and

$$\varepsilon_{\rm rel}=\tfrac12\,(5\times10^{9}\times10^{-14})(0.319)(1000)(0.2679)=0.00214 .$$

The relief is 0.214 percent at the top and 0.107 percent on average. The strain left at the top is $-0.300+0.214=-0.086$ percent. It would vanish at $z_0\approx1400$ nm if growth continued with $\rho$ and $\alpha$ unchanged.

With rough elastic constants $C_{11},C_{12},C_{13},C_{33}=390,145,106,398$ GPa,

$$M=390+145-\frac{2(106)^2}{398}\approx479\ \mathrm{GPa}.$$

The stress at the top changes by about $+1.0$ GPa, leaving about $-0.4$ GPa.

### The model beside a real film

The inputs are rough values for GaN on an AlN buffer on silicon. The full misfit between GaN and AlN is roughly 2.4 percent, so the initial strain of 0.30 percent presumes that most of it was relieved near the interface by other means. Four effects left out so far can be sized:

- **Cooling.** If GaN contracts more than silicon by roughly $2\times10^{-6}\ \mathrm{K^{-1}}$, cooling from 1300 K to 300 K adds $+0.20$ percent. This is nearly as large as the relief and turns the top strain into about $+0.11$ percent, in tension. The size depends on the assumed difference: a mean silicon coefficient of $3.9\times10^{-6}\ \mathrm{K^{-1}}$ over this range, against $5.6\times10^{-6}\ \mathrm{K^{-1}}$ for GaN, gives $+0.17$ percent and a top strain near $+0.08$ percent. The relief itself hardly changes: an expansion coefficient of $5.6\times10^{-6}\ \mathrm{K^{-1}}$ alters $b$ by about 0.6 percent of its value.
- **Local scatter.** For a straight edge line along c in a bulk crystal, half the sum of the two in-plane normal strains has magnitude $A|y|/r^2$, with $A=b(C_{11}-C_{12})/(4\pi C_{11})$. Here $r$ is the distance from the line and $y$ its component perpendicular to $\mathbf b$. For independently placed lines the mean squares add. Since $\int (y^2/r^4)\,dA_{\rm plane}=\pi\ln(R_{\rm out}/R_{\rm in})$, the rms scatter is $A\sqrt{\pi\rho\ln(R_{\rm out}/R_{\rm in})}$. Cutoffs of 1 nm and the line spacing $\rho^{-1/2}=141$ nm give 0.04 percent strain, about a fifth of the laterally averaged relief at the top of the film. The outer cutoff is a choice, since independently placed lines do not screen each other at their spacing; a cutoff at the film height of 1000 nm gives 0.05 percent. The free surface and the lean would also change the estimate.
- **Substrate yielding.** The relief adds a film force per width $F=Mh\varepsilon_{\rm rel}/2$. A wafer of thickness $H$ and modulus $M_s$ responds at its top face with strain $F/(M_sH)$ from compression and $3F/(M_sH)$ from bending. The sum is a fraction $2Mh/(M_sH)$ of the relief, or 0.4 percent of it for $H=10^6$ nm and $M_s=230$ GPa.
- **Reactions between lines.** Real lines can meet and react, which breaks the assumption of constant $\rho$. The second variation shows that this may remove a quarter of the relief.

## Variation 1: unequal shares

*Let the three axes carry fractions 0.6, 0.2 and 0.2 of the lines, with $\rho$, $\alpha$ and $h$ unchanged. Find the relief in a direction at angle $\phi$ to the favoured Burgers axis.*

The sum from part (a) becomes

$$\varepsilon(\phi)=\frac{\rho bh\tan\alpha}{2}\Big[1+0.6\cos2\phi+0.2\cos(2\phi+120°)+0.2\cos(2\phi-120°)\Big].$$

The last two cosines add to $2\cos2\phi\cos120°=-\cos2\phi$, so

$$\varepsilon(\phi)=\tfrac12\rho bh\tan\alpha\,\big(1+0.4\cos2\phi\big).$$

The relief is 40 percent above the symmetric value along the favoured axis and 40 percent below it at right angles. The mean over two perpendicular directions is unchanged, because $\cos2\phi$ changes sign when $\phi$ grows by 90°. Equal sharing is needed for an equibiaxial relief, not for its mean.

## Variation 2: lines that react

*Suppose two lines react when they come within a capture radius $R$. Opposite Burgers vectors annihilate, and vectors 120° apart fuse into one line of the same length $b$. Find the relief if positions stay random and the six signed directions stay equally populated.*

If $\rho$ varies with height, each layer $dz$ contributes $\tfrac12b\tan\alpha\,\rho\,dz$. Segments already laid down remain after their lines react, so

$$\varepsilon_{\rm rel}(h)=\frac{b\tan\alpha}{2}\int_0^h\rho(z)\,dz .$$

The segments that join reacting lines are neglected. Each has a length of order $R$, and with the reaction rates below they add about $0.65\,\rho R^2$ of the relief gained at each height, so the neglect is good for the relief when $\rho R^2\ll1$. Measured against the loss that reactions cause, their share is roughly $R/(h\tan\alpha)$ while that loss is small.

Two lines with lean directions $\mathbf u_1,\mathbf u_2$ approach by $|\mathbf u_1-\mathbf u_2|\tan\alpha$ per unit height: $2\tan\alpha$ for an opposite pair and $\sqrt3\tan\alpha$ for a 120° pair. There are $\tfrac12\rho^2$ pairs per unit area squared, and each sweeps a strip of width $2R$. Opposite pairs are $\tfrac16$ of all pairs and lose two lines; 120° pairs are $\tfrac13$ and lose one. Hence

$$\frac{d\rho}{dz}=-\rho^2R\tan\alpha\left(\tfrac16\cdot2\cdot2+\tfrac13\cdot\sqrt3\cdot1\right)=-K\rho^2,\qquad K=1.244\,R\tan\alpha .$$

This rate does not count pairs that are already closer than $R$ at $z=0$. They are taken to have reacted before the lean begins, and $\rho_0$ is the density that remains. Because $d(1/\rho)/dz=K$, this starting density gives

$$\rho(z)=\frac{\rho_0}{1+K\rho_0z},\qquad
\varepsilon_{\rm rel}(h)=\frac{b\tan\alpha}{2K}\ln(1+K\rho_0h).$$

For $K\rho_0h\ll1$ the logarithm reduces to $K\rho_0h$ and the earlier result returns. With the numbers of part (c) as starting values, an assumed $R=10$ nm lowers the top relief to 0.198 percent, a loss of 7.5 percent of the relief. For $R=50$ nm the density at the top falls to $2.7\times10^{9}\ \mathrm{cm^{-2}}$ and the relief to 0.155 percent, a loss of 27 percent. At this large radius, straight joining segments would give back about 0.01 percent strain and reduce the loss to about 23 percent. Inserting that top density into the constant-density formula would underestimate the relief, because it ignores the denser population lower down.

Numbers in the example were calculated in double precision.
